# Hartree-Fock Local Moment of a Dangling Bond at a Metal: a numerical check

```python
"""
Result under test: the symmetric Anderson model (one orbital, level -U/2 from
the Fermi level, repulsion U, flat wide metal band) has a Hartree-Fock local
moment at zero temperature if and only if U > pi*Delta.
  Delta = pi * rho * V^2 : hybridisation half-width (rho per spin)
  m = n_up - n_dn        : moment, obeying m = (2/pi) arctan(U m / (2 Delta))
  u = U / (pi Delta)     : dimensionless coupling, threshold at u = 1
Energies are in eV, lengths in nm, temperatures in K.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, identity, kron, diags
from scipy.sparse.linalg import eigsh
from scipy.special import digamma, expit

KB = sc.k / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm


# ---------- derived formulas ----------
def occupation(level, delta):
    return 0.5 - np.arctan(level / delta) / np.pi


def moment(u):
    """Positive root of tan(y)/y = u with y = pi m/2, or zero if none."""
    if u <= 1:
        return 0.0
    y = brentq(lambda y: np.sin(y) - u * y * np.cos(y), 1e-4, np.pi / 2)
    return 2 * y / np.pi


def energy_change(m, U, delta):
    a = U * m / (2 * delta)
    return U * m**2 / 4 - 2 * delta / np.pi * (
        a * np.arctan(a) - 0.5 * np.log(1 + a * a))


def thermal_occupation(level, delta, kT):
    z = 0.5 + (delta + 1j * level) / (2 * np.pi * kT)
    return 0.5 - digamma(z).imag / np.pi


# ---------- discrete metal: direct diagonalisation ----------
def make_bath(delta, half_band, fine, count):
    """Odd number of levels, dense near the Fermi level, flat hybridisation."""
    step = 2 * np.arcsinh(half_band / fine) / count
    t = (np.arange(count) - (count - 1) // 2) * step
    return fine * np.sinh(t), np.sqrt(delta * fine * np.cosh(t) * step / np.pi)


def star_matrix(level, bath):
    eps, v = bath
    h = np.diag(np.concatenate(([level], eps)))
    h[0, 1:] = v
    h[1:, 0] = v
    return h


def fill_levels(level, bath):
    """Impurity occupation and band energy with all negative levels filled."""
    e, c = np.linalg.eigh(star_matrix(level, bath))
    occ = e < 0
    return np.sum(c[0, occ]**2), np.sum(e[occ])


def iterate_hf(U, bath, cycles=30):
    n_dn = 0.3
    for _ in range(cycles):
        n_up = fill_levels(U * (n_dn - 0.5), bath)[0]
        n_dn = fill_levels(U * (n_up - 0.5), bath)[0]
    return n_up, n_dn


def full_hf_energy(m, U, bath):
    """<H> in the determinant made by the mean field of moment m."""
    total, occs = 0.0, []
    for spin in (1, -1):
        level = -spin * U * m / 2
        n, e = fill_levels(level, bath)
        total += e - level * n - U / 2 * n
        occs.append(n)
    return total + U * occs[0] * occs[1]


# ---------- example inputs ----------
U, delta, T = 0.30, 0.05, 300.0
metal_half_band, distance, eps_r, ge_gap = 5.0, 0.7, 10.0, 0.66
kT = KB * T
u = U / (np.pi * delta)
m = moment(u)
wide = make_bath(delta, 1000 * delta, 0.02 * delta, 201)

# Occupation formula against the discrete metal.
for level in (-0.2, -0.03, 0.01, 0.1):
    assert abs(fill_levels(level, wide)[0] - occupation(level, delta)) < 2e-3

# Self-consistent moment against the discrete metal, both sides of threshold.
bath_rows = []
for ratio in (0.8, 1.2, 2.0, 4.0):
    up, dn = iterate_hf(ratio * np.pi * delta, wide)
    assert abs(up + dn - 1) < 2e-3
    assert abs(up - dn - moment(ratio)) < 6e-3
    bath_rows.append((ratio, up - dn, moment(ratio)))

# Count every solution of the two-spin equations; all must be neutral.
root_counts = []
for ratio in (0.9, 1.5):
    def partner(n):
        return occupation(ratio * np.pi * (n - 0.5), 1.0)

    def mismatch(n):
        return partner(partner(n)) - n
    grid = np.linspace(0.0005, 0.9995, 2000)
    r = mismatch(grid)
    roots = [brentq(mismatch, grid[i], grid[i + 1])
             for i in range(len(grid) - 1) if r[i] * r[i + 1] < 0]
    assert all(abs(n + partner(n) - 1) < 1e-8 for n in roots)
    root_counts.append(len(roots))
assert root_counts == [1, 3]

# Energy gain from the full Hamiltonian.
gain_formula = energy_change(m, U, delta)
gain_direct = full_hf_energy(m, U, wide) - full_hf_energy(0.0, U, wide)
assert gain_formula < 0
assert abs(gain_direct / gain_formula - 1) < 0.02

# Limiting laws.
near = moment(1.001) / (2 / np.pi * np.sqrt(3 * 0.001))
far = (1 - moment(100.0)) / (4 / (np.pi**2 * 100.0))
assert abs(near - 1) < 0.01 and abs(far - 1) < 0.01

# Finite temperature: digamma formula against quadrature.
for level in (-0.08, 0.03):
    def filled_density(w):
        return expit(-w / kT) * delta / np.pi / ((w - level)**2 + delta**2)
    pieces = [(-np.inf, -1), (-1, 0), (0, 1), (1, np.inf)]
    direct = sum(quad(filled_density, a, b, limit=200)[0] for a, b in pieces)
    assert abs(direct - thermal_occupation(level, delta, kT)) < 1e-6


def thermal_excess(m_try, kt):
    h = U * m_try / 2
    return (thermal_occupation(-h, delta, kt)
            - thermal_occupation(h, delta, kt)) - m_try


m_hot = brentq(lambda x: thermal_excess(x, kT), 1e-3, 1.0)
kT_crit = brentq(lambda k: thermal_excess(1e-4, k) / 1e-4, 0.002, 0.2)
assert 0 < m_hot < m

# Level displaced from symmetry: limit formula against direct iteration.
level_c = np.sqrt(delta * (U / np.pi - delta))
shift_c = level_c + U / np.pi * np.arctan(level_c / delta)


def displaced_moment(shift):
    n_dn = 0.01
    for _ in range(3000):
        n_up = occupation(shift + U * (n_dn - 0.5), delta)
        n_dn = occupation(shift + U * (n_up - 0.5), delta)
    return n_up - n_dn


assert displaced_moment(0.95 * shift_c) > 0.05
assert abs(displaced_moment(1.05 * shift_c)) < 1e-6

# Finite metal band.
up, dn = iterate_hf(U, make_bath(delta, metal_half_band, 0.02 * delta, 201))
m_band = up - dn
assert abs(m_band - m) < 0.02

# Image charge: work against the image force for charges +1 and -1.
image_work = quad(lambda z: COULOMB / (eps_r * (2 * z)**2),
                  distance, np.inf)[0]
image_cut = COULOMB / (2 * eps_r * distance)
assert abs(2 * image_work - image_cut) < 1e-7
u_image = (U - image_cut) / (np.pi * delta)


# ---------- many-body diagonalisation with a small bath ----------
def fock_operator(h, particles):
    """One-spin hopping operator and impurity occupation in Fock space."""
    size = len(h)
    states = [sum(1 << i for i in c)
              for c in combinations(range(size), particles)]
    index = {s: i for i, s in enumerate(states)}
    op = np.zeros((len(states), len(states)))
    for s, col in index.items():
        op[col, col] = sum(h[i, i] for i in range(size) if s >> i & 1)
        for k in range(1, size):
            if (s & 1) != (s >> k & 1):
                between = sum(s >> i & 1 for i in range(1, k))
                op[index[s ^ 1 ^ (1 << k)], col] += (-1)**between * h[0, k]
    return csr_matrix(op), np.array([s & 1 for s in states], float)


def many_body(U_val, field, bath, n_up=4, n_dn=4):
    a, da = fock_operator(star_matrix(-U_val / 2 - field / 2, bath), n_up)
    b, db = fock_operator(star_matrix(-U_val / 2 + field / 2, bath), n_dn)
    both = np.kron(da, db)
    ham = (kron(a, identity(len(db))) + kron(identity(len(da)), b)
           + U_val * diags(both)).tocsr()
    start = np.random.default_rng(1).normal(size=ham.shape[0])
    e, vec = eigsh(ham, k=1, which="SA", ncv=60, v0=start)
    p = vec[:, 0]**2
    diff = np.kron(da, np.ones(len(db))) - np.kron(np.ones(len(da)), db)
    return e[0], p @ diff, p @ diff**2


small = make_bath(delta, 1.5, 0.04 * delta, 7)
field = 2e-4
e_singlet, m_exact, m2_exact = many_body(U, 0.0, small)
e_triplet = many_body(U, 0.0, small, 5, 3)[0]
assert abs(m_exact) < 1e-6 and e_triplet > e_singlet
m_free = many_body(0.0, field, small)[1]
m_one_body = (fill_levels(-field / 2, small)[0]
              - fill_levels(field / 2, small)[0])
assert abs(m_free / m_one_body - 1) < 1e-3
# A free spin has m = field/(2 kT) in a weak field; this defines the scale.
scale_free = field / (2 * m_free)
scale_exact_free = np.pi * delta / 2
assert abs(scale_free / scale_exact_free - 1) < 0.15   # coarse seven-level bath
scale_spin = field / (2 * many_body(U, field, small)[1])
assert scale_spin < 0.5 * scale_free

# ---------- output ----------
print(f"Repulsion U = {U:.2f} eV")
print(f"Hybridisation half-width Delta = {delta:.2f} eV")
print(f"Threshold pi*Delta = {np.pi*delta:.4f} eV")
print(f"Critical half-width U/pi = {U/np.pi:.4f} eV")
print(f"Coupling u = U/(pi Delta) = {u:.4f}")
trial = 1.0
for step in range(1, 6):
    trial = 2 / np.pi * np.arctan(U * trial / (2 * delta))
    print(f"Iterate {step} of m from m=1: {trial:.4f}")
print(f"Converged moment m = {m:.4f} (Bohr magnetons for g=2)")
print(f"Occupations n_up, n_dn = {(1+m)/2:.4f}, {(1-m)/2:.4f}")
print(f"Spin-split levels = -/+ {U*m/2:.4f} eV")
print(f"Energy change, formula = {1000*gain_formula:.3f} meV")
print(f"Energy change, discrete metal = {1000*gain_direct:.3f} meV")
for d in (0.02, 0.09, 0.15):
    r = U / (np.pi * d)
    print(f"Delta = {d:.2f} eV: u = {r:.3f}, m = {moment(r):.4f}")
for ratio, mb, mf in bath_rows:
    print(f"u = {ratio:.1f}: m discrete metal {abs(mb):.4f}, formula {mf:.4f}")
print(f"Number of solutions at u=0.9 and u=1.5: {root_counts}")
print(f"m / near-threshold law at u=1.001: {near:.4f}")
print(f"(1-m) / large-U law at u=100: {far:.4f}")
print(f"Temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Hartree-Fock moment at this temperature = {m_hot:.4f}")
print(f"Hartree-Fock moment vanishes at {kT_crit/KB:.0f} K")
print(f"Critical resonance position E_c = {level_c:.4f} eV")
print(f"Displacement that removes Hartree-Fock moment = {shift_c:.4f} eV")
print(f"Metal half-band = {metal_half_band:.1f} eV: m = {m_band:.4f}")
print(f"Distance to metal = {distance:.1f} nm, permittivity = {eps_r:.0f}")
print(f"Image-charge reduction of U = {image_cut:.4f} eV")
print(f"u if U still had to be reduced by it = {u_image:.4f}")
print(f"Moment in that case = {moment(u_image):.4f}")
print(f"Half of rough germanium gap = {ge_gap/2:.2f} eV")
print(f"Seven-level bath, U=0: spin scale = {scale_free:.4f} eV")
print(f"Wide band, U=0: pi*Delta/2 = {scale_exact_free:.4f} eV")
print(f"Seven-level bath, full U: spin scale = {scale_spin:.4f} eV")
print(f"Same spin scale as temperature = {scale_spin/KB:.0f} K")
print(f"Many-body static moment = {abs(m_exact):.1e}")
print(f"Triplet minus singlet energy = {1000*(e_triplet-e_singlet):.2f} meV")
print(f"Mean square moment, many-body, seven-level bath = {m2_exact:.4f}")
print(f"Mean square moment, Hartree-Fock, wide band = {(1+m*m)/2:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Repulsion U = 0.30 eV
Hybridisation half-width Delta = 0.05 eV
Threshold pi*Delta = 0.1571 eV
Critical half-width U/pi = 0.0955 eV
Coupling u = U/(pi Delta) = 1.9099
Iterate 1 of m from m=1: 0.7952
Iterate 2 of m from m=1: 0.7473
Iterate 3 of m from m=1: 0.7329
Iterate 4 of m from m=1: 0.7283
Iterate 5 of m from m=1: 0.7267
Converged moment m = 0.7260 (Bohr magnetons for g=2)
Occupations n_up, n_dn = 0.8630, 0.1370
Spin-split levels = -/+ 0.1089 eV
Energy change, formula = -11.707 meV
Energy change, discrete metal = -11.724 meV
Delta = 0.02 eV: u = 4.775, m = 0.9071
Delta = 0.09 eV: u = 1.061, m = 0.2629
Delta = 0.15 eV: u = 0.637, m = 0.0000
u = 0.8: m discrete metal 0.0000, formula 0.0000
u = 1.2: m discrete metal 0.4430, formula 0.4427
u = 2.0: m discrete metal 0.7426, formula 0.7420
u = 4.0: m discrete metal 0.8876, formula 0.8870
Number of solutions at u=0.9 and u=1.5: [1, 3]
m / near-threshold law at u=1.001: 0.9994
(1-m) / large-U law at u=100: 1.0041
Temperature = 300 K, kT = 0.02585 eV
Hartree-Fock moment at this temperature = 0.6334
Hartree-Fock moment vanishes at 531 K
Critical resonance position E_c = 0.0477 eV
Displacement that removes Hartree-Fock moment = 0.1204 eV
Metal half-band = 5.0 eV: m = 0.7326
Distance to metal = 0.7 nm, permittivity = 10
Image-charge reduction of U = 0.1029 eV
u if U still had to be reduced by it = 1.2551
Moment in that case = 0.4871
Half of rough germanium gap = 0.33 eV
Seven-level bath, U=0: spin scale = 0.0788 eV
Wide band, U=0: pi*Delta/2 = 0.0785 eV
Seven-level bath, full U: spin scale = 0.0116 eV
Same spin scale as temperature = 134 K
Many-body static moment = 3.3e-13
Triplet minus singlet energy = 3.79 meV
Mean square moment, many-body, seven-level bath = 0.7562
Mean square moment, Hartree-Fock, wide band = 0.7635
ALL CHECKS PASSED
```
